# Relaxation Line of a Cubic (001) Epilayer in Reciprocal Space: verification in Python

```python
"""Relaxation line of a cubic (001) layer in reciprocal space.

Result under test: at fixed composition the hkl node of the layer moves, for
small equal in-plane strain e, along a line of slope
    dQ_perp/dQ_par = -D * Q_perp/Q_par,   D = 2*C12/C11.
Q_par, Q_perp : in-plane and out-of-plane momentum transfer (1/nm, with 2 pi)
a_L, a_S      : relaxed layer and substrate lattice parameters (nm)
C11, C12, C44 : elastic constants (GPa);  R : degree of relaxation
Material inputs are rough values in the regime of SiGe (about 30% Ge) on Si.
"""
import numpy as np
import sympy as sp
from scipy.optimize import minimize

TWO_PI = 2 * np.pi


def elastic_tensor(c11, c12, c44, axes=np.eye(3)):
    """Cubic stiffness tensor; rows of axes are sample axes in the crystal."""
    d = np.eye(3)
    cubic = np.einsum('in,jn,kn,ln->ijkl', axes, axes, axes, axes)
    return (c12 * np.einsum('ij,kl->ijkl', d, d)
            + c44 * (np.einsum('ik,jl->ijkl', d, d)
                     + np.einsum('il,jk->ijkl', d, d))
            + (c11 - c12 - 2 * c44) * cubic)


def free_surface_strain(stiffness, in_plane):
    """Full strain tensor with zero traction on the surface normal to z."""
    load = np.einsum('ikl,kl->i', stiffness[:, 2, :2, :2], in_plane)
    u = -np.linalg.solve(stiffness[:, 2, :, 2], load)
    strain = np.zeros((3, 3))
    strain[:2, :2] = in_plane
    strain[:, 2] += u / 2
    strain[2, :] += u / 2
    return strain


def node(hkl, a, strain):
    """(Q_par, Q_perp) from the inverse of the strained lattice matrix."""
    q = TWO_PI * np.linalg.inv(a * (np.eye(3) + strain)).T @ np.array(hkl)
    return np.array([np.hypot(q[0], q[1]), q[2]])


def lattice_sum_peak(hkl, a, strain, cells=10):
    """Position of the diffraction maximum of a small strained crystal."""
    n = np.arange(cells) - (cells - 1) / 2
    grid = np.array(np.meshgrid(n, n, n)).reshape(3, -1)
    points = a * (np.eye(3) + strain) @ grid
    start = TWO_PI * np.array(hkl) / a

    def negative_intensity(q):
        return -abs(np.exp(1j * (q @ points)).mean())**2

    simplex = np.vstack([start, start + 0.1 * np.eye(3)])
    fit = minimize(negative_intensity, start, method='Nelder-Mead',
                   options=dict(initial_simplex=simplex, xatol=1e-8,
                                fatol=1e-15, maxiter=1000))
    return np.array([np.hypot(fit.x[0], fit.x[1]), fit.x[2]])


# ---- slope for several reflections and sets of elastic constants ----
for c11, c12, c44 in [(155, 60, 77), (155, 60, 40), (120, 55, 60),
                      (100, 20, 45)]:
    tensor = elastic_tensor(c11, c12, c44)
    ratio = 2 * c12 / c11
    unit = free_surface_strain(tensor, np.eye(2))
    assert abs(unit[2, 2] + ratio) < 1e-12
    assert np.max(np.abs(unit[:2, 2])) < 1e-12
    for hkl in [(2, 2, 4), (1, 1, 3), (1, 1, 5), (4, 0, 4), (1, 3, 5)]:
        step = node(hkl, 0.55, 1e-5 * unit) - node(hkl, 0.55, -1e-5 * unit)
        expected = -ratio * hkl[2] / np.hypot(hkl[0], hkl[1])
        assert abs(step[1] / step[0] - expected) < 1e-7

# ---- worked example: inputs ----
a_S, a_L = 0.543, 0.549
C11, C12, C44 = 155.0, 60.0, 77.0
HKL = (2, 2, 4)
D = 2 * C12 / C11
stiff = elastic_tensor(C11, C12, C44)
unit_strain = free_surface_strain(stiff, np.eye(2))
e_full = (a_S - a_L) / a_L
relaxed = node(HKL, a_L, np.zeros((3, 3)))
strained = node(HKL, a_L, e_full * unit_strain)
substrate = node(HKL, a_S, np.zeros((3, 3)))
slope = -D * relaxed[1] / relaxed[0]
chord = (strained[1] - relaxed[1]) / (strained[0] - relaxed[0])

# Lattice-sum maximum against the closed expressions for the node.
peak_full = lattice_sum_peak(HKL, a_L, e_full * unit_strain)
closed = np.array([relaxed[0] / (1 + e_full), relaxed[1] / (1 - D * e_full)])
assert np.max(np.abs(peak_full - closed)) < 1e-5

# Finite-strain locus, chord and curvature.
x_full, y_full = strained / relaxed
assert abs(y_full - x_full / ((1 + D) * x_full - D)) < 1e-12
chord_formula = slope / (1 + (1 + D) * (x_full - 1))
assert abs(chord - chord_formula) < 1e-9
curvatures = []
for e in (1e-3, -1e-3):
    x, y = node(HKL, a_L, e * unit_strain) / relaxed
    curvatures.append((y - 1 + D * (x - 1)) / (x - 1)**2)
assert abs(np.mean(curvatures) - D * (1 + D)) < 1e-4

# ---- reading a partly relaxed node ----
R_true = 0.6
a_par_true = a_S + R_true * (a_L - a_S)
e_part = a_par_true / a_L - 1
measured = lattice_sum_peak(HKL, a_L, e_part * unit_strain)
x_s, y_s = measured / substrate
a_par, a_perp = a_S / x_s, a_S / y_s
s_line = (y_s + D * x_s) / (1 + D)
a_L_line = a_S / s_line
a_L_direct = (a_perp + D * a_par) / (1 + D)
R_line = (a_par - a_S) / (a_L_line - a_S)
R_direct = (a_par - a_S) / (a_L_direct - a_S)
assert abs(a_L_direct - a_L) < 1e-6 and abs(R_direct - R_true) < 1e-4
s_error = s_line * a_L / a_S - 1
s_error_formula = D * (measured[0] / relaxed[0] - 1)**2
assert abs(s_error / s_error_formula - 1) < 0.05


# ---- effects left out: vertical offset from the line ----
def offset(q):
    return q[1] - relaxed[1] - slope * (q[0] - relaxed[0])


# Third-order elasticity: stationary energy in the finite (Lagrangian) strain.
E1, E2, E3 = sp.symbols('E1 E2 E3')
k2, k3, k111, k112, k123 = sp.symbols('k2 k3 k111 k112 k123')
energy = (k2 * (E1**2 + E2**2 + E3**2) / 2
          + k3 * (E1 * E2 + E2 * E3 + E1 * E3)
          + k111 * (E1**3 + E2**3 + E3**3) / 6
          + k112 * (E1**2 * (E2 + E3) + E2**2 * (E1 + E3)
                    + E3**2 * (E1 + E2)) / 2
          + k123 * E1 * E2 * E3)
normal_stress = sp.diff(energy, E3)


def nonlinear_normal_strain(e, third):
    lagrange = e + e**2 / 2
    equation = normal_stress.subs({
        E1: lagrange, E2: lagrange, k2: C11, k3: C12,
        k111: third[0], k112: third[1], k123: third[2]})
    root = float(sp.nsolve(equation, E3, -D * e))
    return np.sqrt(1 + 2 * root) - 1


assert abs(nonlinear_normal_strain(1e-5, (0, 0, 0)) / 1e-5 + D) < 1e-4
third_order = (-800.0, -450.0, -75.0)
e3_nonlinear = nonlinear_normal_strain(e_full, third_order)
node_nonlinear = node(HKL, a_L, np.diag([e_full, e_full, e3_nonlinear]))

# Composition error of 0.01 in Ge fraction, as a change of a_L.
da_comp = 0.0002
node_comp = node(HKL, a_L + da_comp, np.zeros((3, 3)))

# Layer tilt, seen at two opposite azimuths.
tilt_deg = 0.05
t = np.radians(tilt_deg)
turn = np.array([[np.cos(t), np.sin(t)], [-np.sin(t), np.cos(t)]])
side_a = turn @ relaxed
side_b = np.abs(turn @ (relaxed * np.array([-1, 1])))
tilt_offset = offset(side_a)
tilt_mean = offset((side_a + side_b) / 2)
assert abs(tilt_mean) < 0.01 * abs(tilt_offset)

# Uneven relaxation along the two <110> directions.
p1 = np.array([[1, 1], [1, 1]]) / 2
p2 = np.array([[1, -1], [-1, 1]]) / 2
e_other = e_part + 0.1 * abs(e_full)
uneven = free_surface_strain(stiff, e_part * p1 + e_other * p2)
assert abs(uneven[2, 2] + C12 / C11 * (e_part + e_other)) < 1e-12
uneven_offset = (offset(node(HKL, a_L, uneven))
                 - offset(node(HKL, a_L, e_part * unit_strain)))

# Uncertainty of C12.
dC12 = 2.0
other_unit = free_surface_strain(elastic_tensor(C11, C12 + dC12, C44),
                                 np.eye(2))
c12_offset = offset(node(HKL, a_L, e_full * other_unit)) - offset(strained)

# Refraction at the surface, both beams in the plane of incidence.
wavelength, delta = 0.154, 8e-6
K = TWO_PI / wavelength
theta = np.arcsin(np.hypot(*relaxed) / (2 * K))
lean = np.arctan2(relaxed[0], relaxed[1])
angles = np.array([theta - lean, theta + lean])
kz_inside = K * np.sin(angles)
refraction = np.sum(np.sqrt(kz_inside**2 + 2 * delta * K**2) - kz_inside)

# Temperature of the sample, and thermal mismatch after growth.
alpha_L, alpha_S, dT_room, dT_growth = 3.1e-6, 2.6e-6, 10.0, 550.0
node_warm = node(HKL, a_L * (1 + alpha_L * dT_room), np.zeros((3, 3)))
e_thermal = (alpha_L - alpha_S) * dT_growth
R_thermal = (a_L * (1 + e_thermal) - a_S) / (a_L - a_S)
thermal_offset = offset(node(HKL, a_L, e_thermal * unit_strain))
assert abs(thermal_offset) < 1e-4

thickness = 200.0
effects = {
    'curvature at full strain': offset(strained),
    'third-order elasticity': offset(node_nonlinear) - offset(strained),
    'Ge fraction +0.01': offset(node_comp),
    'layer tilt': tilt_offset,
    'uneven relaxation': uneven_offset,
    'C12 error': c12_offset,
    'refraction': refraction,
    'sample warmer': offset(node_warm),
}
largest = max(effects, key=lambda name: abs(effects[name]))

# A (111) layer with the same constants.
axes_111 = np.array([[1, -1, 0] / np.sqrt(2), [1, 1, -2] / np.sqrt(6),
                     [1, 1, 1] / np.sqrt(3)])
D_111 = -free_surface_strain(elastic_tensor(C11, C12, C44, axes_111),
                             np.eye(2))[2, 2]
assert abs(D_111 - D) > 0.1

# ---- output ----
print(f"a_S, a_L = {a_S:.4f}, {a_L:.4f} nm; reflection {HKL}")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"D = 2 C12/C11 = {D:.4f}; for a (111) layer {D_111:.4f}")
print(f"Q_perp/Q_par = {relaxed[1] / relaxed[0]:.4f}")
print(f"slope of relaxation line = {slope:.4f}")
print(f"angle of line to Q_par axis = {np.degrees(np.arctan(slope)):.2f} deg")
print(f"full in-plane strain = {100 * e_full:.4f} %")
print(f"full normal strain = {-100 * D * e_full:.4f} %")
for name, q in [('substrate', substrate), ('relaxed', relaxed),
                ('fully strained', strained), ('partly relaxed', measured)]:
    print(f"{name} node (Q_par, Q_perp) = {q[0]:.4f}, {q[1]:.4f} 1/nm")
print(f"fully strained minus relaxed = {strained[0] - relaxed[0]:.4f}, "
      f"{strained[1] - relaxed[1]:.4f} 1/nm")
print(f"chord slope, full strain = {chord:.4f}")
print(f"chord/tangent slope = {chord / slope:.4f}")
print(f"curvature coefficient D(1+D) = {D * (1 + D):.4f}")
print(f"partly relaxed: x_s, y_s = {x_s:.6f}, {y_s:.6f}")
print(f"partly relaxed: a_par, a_perp = {a_par:.5f}, {a_perp:.5f} nm")
print(f"s from line = {s_line:.6f}; relative error = {s_error:.2e}")
print(f"a_L from line, direct = {a_L_line:.6f}, {a_L_direct:.6f} nm")
print(f"R from line, direct = {R_line:.4f}, {R_direct:.4f}")
print("Inputs for neglected effects (rough):")
print(f"third-order constants = {third_order} GPa")
print(f"a_L change for Ge +0.01 = {da_comp:.4f} nm; tilt = {tilt_deg} deg")
print(f"uneven strain = {100 * (e_other - e_part):.4f} %; "
      f"C12 error = {dC12:.0f} GPa")
print(f"wavelength = {wavelength} nm; index decrement = {delta:.1e}")
print(f"beam angles to surface = {np.degrees(angles[0]):.2f}, "
      f"{np.degrees(angles[1]):.2f} deg")
print(f"expansion layer, substrate = {alpha_L:.1e}, {alpha_S:.1e} 1/K")
print(f"warming = {dT_room:.0f} K; cooling from growth = {dT_growth:.0f} K")
print("Vertical offsets from the line:")
for name, value in effects.items():
    print(f"  {name}: {value:+.5f} 1/nm")
print(f"largest offset: {largest}")
print(f"tilt offset after azimuth average = {tilt_mean:+.6f} 1/nm")
print(f"thickness = {thickness:.0f} nm; "
      f"peak width 2 pi/t = {TWO_PI / thickness:.4f} 1/nm")
print(f"thermal mismatch strain = {100 * e_thermal:.4f} %")
print(f"R with thermal strain = {R_thermal:.4f}; "
      f"offset = {thermal_offset:+.6f} 1/nm")
print("tests ok")
```

Printed output:

```
a_S, a_L = 0.5430, 0.5490 nm; reflection (2, 2, 4)
C11, C12, C44 = 155, 60, 77 GPa
D = 2 C12/C11 = 0.7742; for a (111) layer 0.4151
Q_perp/Q_par = 1.4142
slope of relaxation line = -1.0949
angle of line to Q_par axis = -47.59 deg
full in-plane strain = -1.0929 %
full normal strain = 0.8461 %
substrate node (Q_par, Q_perp) = 32.7284, 46.2850 1/nm
relaxed node (Q_par, Q_perp) = 32.3707, 45.7791 1/nm
fully strained node (Q_par, Q_perp) = 32.7284, 45.3950 1/nm
partly relaxed node (Q_par, Q_perp) = 32.5129, 45.6247 1/nm
fully strained minus relaxed = 0.3577, -0.3841 1/nm
chord slope, full strain = -1.0738
chord/tangent slope = 0.9808
curvature coefficient D(1+D) = 1.3736
partly relaxed: x_s, y_s = 0.993414, 0.985735
partly relaxed: a_par, a_perp = 0.54660, 0.55086 nm
s from line = 0.989086; relative error = 1.48e-05
a_L from line, direct = 0.548992, 0.549000 nm
R from line, direct = 0.6008, 0.6000
Inputs for neglected effects (rough):
third-order constants = (-800.0, -450.0, -75.0) GPa
a_L change for Ge +0.01 = 0.0002 nm; tilt = 0.05 deg
uneven strain = 0.1093 %; C12 error = 2 GPa
wavelength = 0.154 nm; index decrement = 8.0e-06
beam angles to surface = 8.14, 78.67 deg
expansion layer, substrate = 3.1e-06, 2.6e-06 1/K
warming = 10 K; cooling from growth = 550 K
Vertical offsets from the line:
  curvature at full strain: +0.00753 1/nm
  third-order elasticity: +0.00139 1/nm
  Ge fraction +0.01: -0.02958 1/nm
  layer tilt: +0.01546 1/nm
  uneven relaxation: +0.01924 1/nm
  C12 error: -0.01269 1/nm
  refraction: +0.00264 1/nm
  sample warmer: -0.00252 1/nm
largest offset: Ge fraction +0.01
tilt offset after azimuth average = -0.000031 1/nm
thickness = 200 nm; peak width 2 pi/t = 0.0314 1/nm
thermal mismatch strain = 0.0275 %
R with thermal strain = 1.0252; offset = +0.000005 1/nm
tests ok
```
